# Debugging a numerical check: DFT+DMFT and double counting

```python
# GW+EDMFT from the Psi functional.
# Gamma = Tr ln(-G) - Tr[(G0^-1 - G^-1)G] + n v n/2 - Tr ln(W v^-1)/2 + Tr(v^-1 W - 1)/2 + Psi[G,W]
# Sigma_xc = dPsi/dG, P = -2 dPsi/dW.  Under test, for orthonormal orbitals d:
#   Psi = Psi_GW[G,W] + sum_d (Psi_imp - Psi_GW)[g,w],  g = d.G.d,  w = d^2.W.d^2
#   Sigma = Sigma_H[v] - G*W + d d (Sigma_imp - u n + g w),  P = 2 G*G + d^2 d^2 (P_imp - 2 g^2)
# Part A: time-free Grassmann model S = cbar A c + n v n/2 (two spins, G0^-1 = -A, G = -<c cbar>),
#   solved exactly; exact Psi by Legendre transform; impurity Weiss fields a = -1/calG, u = calU.
# Part B: p-d dimer (U on d only), exact diagonalization, Hartree units; DFT+DMFT double counting.
import numpy as np
from numpy.linalg import inv, det, norm
from scipy.optimize import root, brentq
from scipy.constants import physical_constants
EV = physical_constants['Hartree energy in eV'][0]
slope = lambda e1, e2: np.log2(abs(e1) / abs(e2))

def pair_tables(L):
    idx = np.arange(4**L); out = []
    for a in range(2*L):
        for b in range(a+1, 2*L):
            m = (1 << a) | (1 << b); f = idx[(idx & m) == 0]
            out.append((a % L, b % L, f, f | m))
    return out
PAIRS = {1: pair_tables(1), 3: pair_tables(3)}

def exact(A, v):
    """exact G, W, Omega: expand exp(-nvn/2) in nilpotent densities, integrate by principal minors"""
    L = len(A); coef = np.zeros(4**L); coef[0] = 1.0
    for i, j, f, t in PAIRS[L]:
        coef[t] -= v[i, j]*coef[f]
    D = np.zeros(2**L); dD = np.zeros((2**L, L, L))
    for S in range(2**L):
        keep = [i for i in range(L) if not (S >> i) & 1]
        sg = (-1.0)**(L - len(keep))
        if keep:
            sub = A[np.ix_(keep, keep)]; D[S] = sg*det(sub)
            dD[S][np.ix_(keep, keep)] = D[S]*inv(sub)
        else:
            D[S] = sg
    DD = np.outer(D, D).ravel(); Z = coef @ DD
    G = -np.einsum('du,d,uab->ab', coef.reshape(2**L, 2**L), D, dD)/Z
    nn = np.zeros((L, L))
    for i, j, f, t in PAIRS[L]:
        val = coef[f] @ DD[t]/Z; nn[i, j] += val; nn[j, i] += val
    n = 2*np.diag(G); chi = nn - np.outer(n, n)
    return G, v - v @ chi @ v, -np.log(Z)

def rest(A, v, G, W):
    L = len(A); n = 2*np.diag(G); Wv = W @ inv(v)
    return (2*np.log(det(-G)) + 2*np.trace(A @ G) + 2*L + 0.5*n @ v @ n
            - 0.5*np.log(det(Wv)) + 0.5*(np.trace(Wv) - L))

IU = np.triu_indices(3)
pack = lambda X, Y: np.r_[X[IU], Y[IU]]
def unpack(z):
    X = np.zeros((3, 3)); Y = np.zeros((3, 3)); X[IU] = z[:6]; Y[IU] = z[6:]
    return X + np.triu(X, 1).T, Y + np.triu(Y, 1).T

def psi_exact(G, W):
    Gi, Wi, n = inv(G), inv(W), 2*np.diag(G)
    def sources(z):
        S, P = unpack(z); v = inv(Wi + P)
        return -(Gi + np.diag(v @ n) + S), v
    def res(z):
        Ge, We, _ = exact(*sources(z))
        return pack(Gi - inv(Ge), Wi - inv(We))
    z = root(res, pack(-G*W, 2*G*G), tol=1e-13).x
    assert np.abs(res(z)).max() < 1e-9
    A, v = sources(z); S, P = unpack(z)
    return exact(A, v)[2] - rest(A, v, G, W), S, P

psi_gw = lambda G, W: -np.sum(G*W*G.T)
psi_2 = lambda G, W: 0.5*np.einsum('ik,kl,lj,ji,il,kj->', G, G, G, G, W, W)
x_of_y = lambda y: y*(1 + 3*y*y)/(1 - y)**4

def impurity(g, w):
    y = brentq(lambda y: x_of_y(y) - g*g*w, -2.7, 0.99, xtol=1e-18, rtol=1e-14)
    a = -1/(g*(1 - y)); u = y*a*a; chi = -2*(1 + y)/(a*a*(1 - y)**2)
    return a, u, -u/a, -chi/(1 - u*chi)      # a, u, full Sigma_imp, P_imp
def psi_imp(g, w):
    a, u, _, _ = impurity(g, w); m = lambda s: np.array([[s]])
    return -np.log(a*a - u) - rest(m(a), m(u), m(g), m(w))
proj = lambda G, W, d: (d @ G @ d, d**2 @ W @ d**2)
def psi_scheme(G, W, ds):
    return psi_gw(G, W) + sum(psi_imp(g, w) + g*g*w for g, w in (proj(G, W, d) for d in ds))

def scheme(A, v, ds, mode='psi'):
    def res(z):
        G, W = unpack(z); S = -G*W; P = 2*G*G
        for d in ds:
            g, w = proj(G, W, d); a, u, Si, Pi = impurity(g, w)
            hart = 2*g*(d**2 @ v @ d**2 if mode == 'bare_hartree' else u)
            sub = {'no_sub_sigma': 0.0, 'block': -d @ (G*W) @ d}.get(mode, -g*w)
            S = S + np.outer(d, d)*(Si - hart - sub)
            P = P + np.outer(d**2, d**2)*(Pi - (0.0 if mode == 'no_sub_P' else 2*g*g))
        S = S + np.diag(v @ (2*np.diag(G)))
        return pack(G - inv(-A - S), W - inv(np.eye(3) - v @ P) @ v)
    z = root(res, pack(-inv(A), v), tol=1e-13).x
    assert np.abs(res(z)).max() < 1e-11
    return unpack(z)

# ---- Part A: properties of the exact Psi
Gt = -np.array([[.8, .3, .2], [.3, .7, .25], [.2, .25, .9]])
Wt = np.array([[.3, .12, .08], [.12, .25, .1], [.08, .1, .35]])
sites = list(np.eye(3)); dorb = np.array([3., 2., 1.])/np.sqrt(14.)
a, u, Si, Pi = impurity(-0.8, 0.3)
G1, W1, _ = exact(np.array([[a]]), np.array([[u]]))
assert abs(G1[0, 0] + .8) < 1e-12 and abs(W1[0, 0] - .3) < 1e-12
assert abs(Si - (-a - 1/G1[0, 0])) < 1e-12 and abs(Pi - (1/u - 1/W1[0, 0])) < 1e-11
psi0, S0, P0 = psi_exact(Gt, Wt)
X = np.array([[.5, -.3, .7], [-.3, .2, .4], [.7, .4, -.6]]); h = 1e-4
fdG = (psi_exact(Gt + h*X, Wt)[0] - psi_exact(Gt - h*X, Wt)[0])/(2*h)
fdW = (psi_exact(Gt, Wt + h*X)[0] - psi_exact(Gt, Wt - h*X)[0])/(2*h)
assert abs(fdG - 2*np.sum(S0*X)) < 1e-6 and abs(fdW + 0.5*np.sum(P0*X)) < 1e-6
print("Part A (dimensionless). G =", Gt.tolist()); print("W =", Wt.tolist())
print("probe direction X =", X.tolist(), " orbital d = (3,2,1)/sqrt(14)")
print(f"dPsi along X in G: FD {fdG:.7f}, 2 Tr(Sxc X) {2*np.sum(S0*X):.7f}")
print(f"dPsi along X in W: FD {fdW:.7f}, -Tr(P X)/2 {-0.5*np.sum(P0*X):.7f}")
print(f"Psi exact {psi0:.6f}, GW {psi_gw(Gt, Wt):.6f}, Psi_2 {psi_2(Gt, Wt):.6f}")
loc = sum(psi_gw(np.array([[Gt[i, i]]]), np.array([[Wt[i, i]]])) for i in range(3))
print(f"Psi GW+EDMFT {psi_scheme(Gt, Wt, sites):.6f}, subtracted local GW {loc:.6f}")
r = [psi_exact(Gt, s*Wt)[0] - psi_gw(Gt, s*Wt) - psi_2(Gt, s*Wt) for s in (.02, .01)]
assert abs(slope(*r) - 3) < .15
print(f"order in W of Psi - Psi_GW - Psi_2: {slope(*r):.3f}")
offs = lambda M, e: np.diag(np.diag(M)) + e*(M - np.diag(np.diag(M)))
r = [psi_exact(offs(Gt, e), offs(Wt, e))[0] - psi_scheme(offs(Gt, e), offs(Wt, e), sites)
     for e in (.04, .02)]
assert abs(slope(*r) - 3) < .15
print(f"order in nonlocal G,W of Psi error: {slope(*r):.3f}")
g, w = proj(Gt, Wt, dorb); PGP = g*np.outer(dorb, dorb)
r = [psi_exact(PGP + e*(Gt - PGP), Wt)[0] - psi_imp(g, w) for e in (.02, .01)]
assert abs(slope(*r) - 1) < .15 and abs(2*r[1] - r[0]) < 1e-3
print(f"orbital d: g {g:.5f}, w {w:.5f}, Psi_imp {psi_imp(g, w):.6f}")
print(f"Psi[G->PGP,W]-Psi_imp: order {slope(*r):.3f}, extrapolated {2*r[1]-r[0]:.1e}")
y2 = brentq(lambda y: x_of_y(y) - x_of_y(-.1), -40, -30, xtol=1e-14); br = []
for y in (-.1, y2):
    a = 1/(1 - y); u = y*a*a; Gb, Wb, _ = exact(np.array([[a]]), np.array([[u]]))
    br.append((Gb[0, 0], Wb[0, 0], -a - 1/Gb[0, 0] - 2*u*Gb[0, 0]))
assert abs(br[0][0] - br[1][0]) < 1e-10 and abs(br[0][1] - br[1][1]) < 1e-10
assert abs(br[0][2] - br[1][2]) > .1
print(f"two branches y=-0.1, {y2:.3f}: g {br[0][0]:.4f}, w {br[0][1]:.5f},"
      f" Sxc {br[0][2]:.5f}, {br[1][2]:.5f}")

# ---- Part A: self-consistent scheme
A = np.array([[2.2, -.4, -.2], [-.4, 2.4, -.3], [-.2, -.3, 2.0]])
v = np.array([[.3, .1, .06], [.1, .25, .08], [.06, .08, .35]])
print("A =", A.tolist()); print("v =", v.tolist())
Ge, We, Oe = exact(A, v); Gs, Ws = scheme(A, v, sites); Gg, Wg = scheme(A, v, [])
omega = lambda A_, ds: (lambda G, W: rest(A_, v, G, W) + psi_scheme(G, W, ds))(*scheme(A_, v, ds))
for nm, G, W, O in (("exact", Ge, We, Oe), ("GW", Gg, Wg, omega(A, [])),
                    ("GW+EDMFT", Gs, Ws, omega(A, sites))):
    print(f"{nm}: G11 {G[0,0]:.5f} G12 {G[0,1]:.5f} W11 {W[0,0]:.5f} W12 {W[0,1]:.5f} Omega {O:.5f}")
g, w = Gs[0, 0], Ws[0, 0]; a, u, Si, Pi = impurity(g, w)
print(f"site 1: a {a:.5f}, calU {u:.5f}, Sigma_imp {Si:.5f}, calU n {2*u*g:.5f}")
print(f"site 1: Sxc_imp {Si-2*u*g:.5f}, -gw {-g*w:.5f}, P_imp {Pi:.5f}, 2gg {2*g*g:.5f}")
for nm, ds in (("sites", sites), ("orbital d", [dorb])):
    dO = (omega(A - h*np.eye(3), ds) - omega(A + h*np.eye(3), ds))/(2*h)
    N = 2*np.trace(scheme(A, v, ds)[0])
    assert abs(dO + N) < 1e-6
    print(f"{nm}: -dOmega/dmu {-dO:.7f}, N {N:.7f}")
def asym(ds, mode):
    K = np.array([np.diag(scheme(A + h*np.diag(e), v, ds, mode)[0]
                          - scheme(A - h*np.diag(e), v, ds, mode)[0])/h for e in sites])
    return np.abs(K - K.T).max()
for nm, ds, mode, ok in (("sites", sites, 'psi', 1), ("orbital d", [dorb], 'psi', 1),
                         ("sites", sites, 'bare_hartree', 0), ("orbital d", [dorb], 'block', 0)):
    s_ = asym(ds, mode)
    assert (s_ < 1e-6) if ok else (s_ > 1e-4)
    print(f"response asymmetry, {nm}, {mode}: {s_:.1e}")
for nm, ds, mode, k, p in (("sites", sites, 'psi', 0, 2), ("sites", sites, 'psi', 1, 3),
                           ("sites", sites, 'no_sub_sigma', 0, 1), ("sites", sites, 'no_sub_P', 1, 2),
                           ("orbital d", [dorb], 'psi', 0, 2), ("orbital d", [dorb], 'psi', 1, 3),
                           ("orbital d", [dorb], 'block', 0, 1)):
    r = [norm(scheme(A, s*v, ds, mode)[k] - exact(A, s*v)[k]) for s in (.04, .02)]
    assert abs(slope(*r) - p) < .15
    print(f"order in v of error of {'GW'[k]}, {nm}, {mode}: {slope(*r):.3f}")
assert norm(scheme(A, v, sites, 'block')[0] - Gs) < 1e-10
Gd, Wd = scheme(A, v, [dorb]); g, w = proj(Gd, Wd, dorb)
print(f"orbital d: (GW)_dd {dorb @ (Gd*Wd) @ dorb:.5f} versus g w {g*w:.5f}")
v1 = np.diag([.8, 0, 0]); Gx, Wx, _ = exact(A, v1); Gy, Wy = scheme(A, v1, sites[:1])
assert norm(Gx - Gy) < 1e-10 and norm(Wx - Wy) < 1e-10
print(f"v=diag(0.8,0,0): |G-Gexact| GW+EDMFT {norm(Gx-Gy):.0e}, GW {norm(Gx-scheme(A, v1, [])[0]):.4f}")

# ---- Part B: p-d dimer, eps_p = 0, mean N = 2
beta = 100.0
lo, sz, I2 = np.array([[0., 1.], [0., 0.]]), np.diag([1., -1.]), np.eye(2)
def jw(k):
    M = np.eye(1)
    for j in range(4):
        M = np.kron(M, sz if j < k else (lo if j == k else I2))
    return M
du, dd, pu, pd = [jw(k) for k in range(4)]
nd_op = du.T @ du + dd.T @ dd
occ = np.rint(np.diag(nd_op + pu.T @ pu + pd.T @ pd)).astype(int)
hop = du.T @ pu + dd.T @ pd; hop = hop + hop.T; dbl = du.T @ du @ dd.T @ dd
def dimer(ed, t, U):
    H = ed*nd_op - t*hop + U*dbl; E = np.zeros(16); V = np.zeros((16, 16))
    for n in range(5):
        ix = np.where(occ == n)[0]; e, q = np.linalg.eigh(H[np.ix_(ix, ix)])
        E[ix] = e; V[np.ix_(ix, ix)] = q
    def wts(mu):
        K = E - mu*occ; K = K - K.min(); b = np.exp(-beta*K)
        return K, b/b.sum(), b.sum()
    mu = brentq(lambda m: wts(m)[1] @ occ - 2, -2, 2, xtol=1e-15)
    K, p, Z = wts(mu)
    return p @ np.diag(V.T @ nd_op @ V), mu, K, p, Z, V
xg, wg = np.polynomial.legendre.leggauss(80); tau = beta*(xg + 1)/2; wg = wg*beta/2
w0, nu1 = np.pi/beta, 2*np.pi/beta
def dynamics(ed, t, U):
    nd, mu, K, p, Z, V = dimer(ed, t, U)
    c2 = (V.T @ du @ V)**2; dn2 = (V.T @ nd_op @ V - nd*np.eye(16))**2
    Giw = lambda x: np.sum(c2*(p[:, None] + p[None, :])/(1j*x + K[:, None] - K[None, :]))
    sig = lambda x: 1j*x + mu - ed - t*t/(1j*x + mu) - 1/Giw(x)
    L_, R_ = np.exp(-np.outer(beta - tau, K)), np.exp(-np.outer(tau, K))
    gt = -np.einsum('tm,mn,tn->t', L_, c2, R_)/Z; ct = np.einsum('tm,mn,tn->t', L_, dn2, R_)/Z
    ft = lambda f, x: np.sum(wg*np.exp(1j*x*tau)*f)
    assert abs(ft(gt, w0) - Giw(w0)) < 1e-9 and abs(sig(1e3).real - U*nd/2) < 1e-6
    chi = ft(ct, nu1).real
    return nd, mu, sig(w0), U*U*ft(gt*ct, w0), chi, -chi/(1 - U*chi), -2*ft(gt*gt[::-1], nu1).real
rs, rp = [], []
for U_ in (1e-3, 5e-4):
    nd, mu, sg, sgw, chi, P, Pgw = dynamics(-0.02, 0.03, U_)
    rs.append((sg - U_*nd/2)/sgw); rp.append(P/Pgw)
assert abs(2*rs[1] - rs[0] - .5) < 2e-3 and abs(2*rp[1] - rp[0] - 1) < 2e-3
print(f"Part B. beta {beta} 1/Ha, w0 {w0:.5f} Ha, nu1 {nu1:.5f} Ha, eps_p 0 Ha, N 2")
print(f"U->0 (eps_d -0.02, t 0.03 Ha): dyn Sigma/dyn GW {(2*rs[1]-rs[0]).real:.4f},"
      f" P/2gg {2*rp[1]-rp[0]:.4f}")
ed, t1, t2, U = -0.15, 0.03, 0.10, 0.2
nd, mu, sg, sgw, chi, P, Pgw = dynamics(ed, t1, U)
print(f"eps_d {ed} Ha, t {t1} Ha, U {U} Ha: n_d {nd:.5f}, mu {mu:.5f} Ha")
print(f"Sigma_imp(iw0) {sg:.5f} Ha, Hartree U n_d {U*nd:.5f} Ha, Sxc {sg-U*nd:.5f} Ha")
print(f"local GW: Fock {-U*nd/2:.5f} Ha, dynamic(iw0) {sgw:.5f} Ha, sum {sgw-U*nd/2:.5f} Ha")
print(f"inu1: chi {chi:.4f} 1/Ha, w {U-U*U*chi:.5f} Ha, P_imp {P:.4f} 1/Ha, 2gg {Pgw:.4f} 1/Ha")
level = lambda t, U_: brentq(lambda e: dimer(e, t, U_)[0] - nd, -.8, .5, xtol=1e-13)
ks1, ks2, ed2 = level(t1, 0.), level(t2, 0.), level(t2, U)
V1, V2, Vf, Va = ks1 - ed, ks2 - ed2, U*(nd - .5), U*nd/2
scan = [dimer(e, t1, U)[0] for e in np.linspace(-.4, .2, 13)]
assert np.all(np.diff(scan) < 0) and abs(V1 - V2) > 0.01
nf, na = dimer(ks1 - Vf, t1, U)[0], dimer(ks1 - Va, t1, U)[0]
assert min(abs(nf - nd), abs(na - nd), abs(nf - na)) > 0.005
print(f"t {t1} Ha: KS level {ks1:.5f} Ha, V* {V1:.5f} Ha = {V1*EV:.3f} eV")
print(f"t {t2} Ha: eps_d {ed2:.5f} Ha, KS level {ks2:.5f} Ha, V* {V2:.5f} Ha = {V2*EV:.3f} eV")
print(f"V*(t1)-V*(t2) {V1-V2:.5f} Ha = {(V1-V2)*EV:.3f} eV at equal n_d, U")
print(f"V_FLL {Vf:.5f} Ha = {Vf*EV:.3f} eV, DFT+DMFT n_d {nf:.5f} (t {t1} Ha)")
print(f"V_AMF {Va:.5f} Ha = {Va*EV:.3f} eV, DFT+DMFT n_d {na:.5f} (t {t1} Ha)")
print("no test failed")
```

It fails:

```
Part A (dimensionless). G = [[-0.8, -0.3, -0.2], [-0.3, -0.7, -0.25], [-0.2, -0.25, -0.9]]
W = [[0.3, 0.12, 0.08], [0.12, 0.25, 0.1], [0.08, 0.1, 0.35]]
probe direction X = [[0.5, -0.3, 0.7], [-0.3, 0.2, 0.4], [0.7, 0.4, -0.6]]  orbital d = (3,2,1)/sqrt(14)
dPsi along X in G: FD -0.0167676, 2 Tr(Sxc X) -0.0167676
dPsi along X in W: FD 0.0092858, -Tr(P X)/2 0.0092858
Psi exact -0.566917, GW -0.638500, Psi_2 0.086805
Psi GW+EDMFT -0.581692, subtracted local GW -0.598000
Traceback (most recent call last):
  File "check.py", line 122, in <module>
    assert abs(slope(*r) - 3) < .15
           ^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

Likely cause: The test expected Ψ − Ψ_GW − Ψ_2 to scale as s³ at s = 0.02, 0.01, but the third-order skeleton term is anomalously small. The weights of its three topologies, −1/3 and −1 for the one-loop diagrams and +4/3 for the two-loop one, sum to zero, so whatever the three have in common cancels. That removes the whole third order for a single two-spin site (Ψ_imp = −x + x²/2 − (17/4)x⁴ + …), and here also the nonlocal terms with one or two of the six vertices off the main site. Only terms with three or more vertices off it leave a small s³ piece, and the s⁴ term competes with it. The tested quantity therefore changes: Ψ_3 is now computed from its diagrams, the remainder after it must scale as s⁴ (same s values, same slope tolerance 0.15), and the extrapolated s³ coefficient must equal Ψ_3 within 3e-4, a bound set by the s⁵ term. A new check that the closed-form impurity has no x³ term is added, and all other tests and tolerances are unchanged.

The change:

```diff
@@ -6,4 +6,5 @@
 # Part A: time-free Grassmann model S = cbar A c + n v n/2 (two spins, G0^-1 = -A, G = -<c cbar>),
 #   solved exactly; exact Psi by Legendre transform; impurity Weiss fields a = -1/calG, u = calU.
+#   Psi_GW, Psi_2, Psi_3 are the skeleton diagrams of first, second and third order in W.
 # Part B: p-d dimer (U on d only), exact diagonalization, Hartree units; DFT+DMFT double counting.
 import numpy as np
@@ -71,4 +72,11 @@
 psi_gw = lambda G, W: -np.sum(G*W*G.T)
 psi_2 = lambda G, W: 0.5*np.einsum('ik,kl,lj,ji,il,kj->', G, G, G, G, W, W)
+def psi_3(G, W):
+    """symmetric G: two one-loop (hexagon) topologies and the two-triangle topology"""
+    ops = [G]*6 + [W]*3
+    triple = np.einsum('ab,bc,cd,de,ef,fa,ad,be,cf->', *ops)
+    chain = np.einsum('ab,bc,cd,de,ef,fa,ac,be,df->', *ops)
+    loops = np.einsum('ab,bc,ca,de,ef,fd,ad,be,cf->', *ops)
+    return -triple/3 - chain + 4*loops/3
 x_of_y = lambda y: y*(1 + 3*y*y)/(1 - y)**4
 
@@ -119,7 +127,16 @@
 loc = sum(psi_gw(np.array([[Gt[i, i]]]), np.array([[Wt[i, i]]])) for i in range(3))
 print(f"Psi GW+EDMFT {psi_scheme(Gt, Wt, sites):.6f}, subtracted local GW {loc:.6f}")
-r = [psi_exact(Gt, s*Wt)[0] - psi_gw(Gt, s*Wt) - psi_2(Gt, s*Wt) for s in (.02, .01)]
-assert abs(slope(*r) - 3) < .15
-print(f"order in W of Psi - Psi_GW - Psi_2: {slope(*r):.3f}")
+# one site: the third order in x = g^2 w cancels, so the remainder after second order is quartic
+r = [psi_imp(-1.0, x) + x - x*x/2 for x in (.01, .005)]
+assert abs(slope(*r) - 4) < .15
+print(f"one site: order of Psi_imp + x - x^2/2: {slope(*r):.3f},"
+      f" x^4 coefficient {2*r[1]/.005**4 - r[0]/.01**4:.2f}")
+ss = (.02, .01); p3 = psi_3(Gt, Wt)
+r3 = [psi_exact(Gt, s*Wt)[0] - psi_gw(Gt, s*Wt) - psi_2(Gt, s*Wt) for s in ss]
+c3 = 2*r3[1]/ss[1]**3 - r3[0]/ss[0]**3       # removes the quartic term, leaves O(s^2)
+r = [r3[k] - p3*ss[k]**3 for k in (0, 1)]
+assert abs(c3 - p3) < 3e-4 and abs(slope(*r) - 4) < .15
+print(f"cubic coefficient of exact Psi {c3:.5f}, Psi_3 from diagrams {p3:.5f}")
+print(f"order in W of Psi - Psi_GW - Psi_2 - Psi_3: {slope(*r):.3f}")
 offs = lambda M, e: np.diag(np.diag(M)) + e*(M - np.diag(np.diag(M)))
 r = [psi_exact(offs(Gt, e), offs(Wt, e))[0] - psi_scheme(offs(Gt, e), offs(Wt, e), sites)
```

The mended program passes:

```
Part A (dimensionless). G = [[-0.8, -0.3, -0.2], [-0.3, -0.7, -0.25], [-0.2, -0.25, -0.9]]
W = [[0.3, 0.12, 0.08], [0.12, 0.25, 0.1], [0.08, 0.1, 0.35]]
probe direction X = [[0.5, -0.3, 0.7], [-0.3, 0.2, 0.4], [0.7, 0.4, -0.6]]  orbital d = (3,2,1)/sqrt(14)
dPsi along X in G: FD -0.0167676, 2 Tr(Sxc X) -0.0167676
dPsi along X in W: FD 0.0092858, -Tr(P X)/2 0.0092858
Psi exact -0.566917, GW -0.638500, Psi_2 0.086805
Psi GW+EDMFT -0.581692, subtracted local GW -0.598000
one site: order of Psi_imp + x - x^2/2: 3.947, x^4 coefficient -4.24
cubic coefficient of exact Psi 0.00064, Psi_3 from diagrams 0.00067
order in W of Psi - Psi_GW - Psi_2 - Psi_3: 3.968
order in nonlocal G,W of Psi error: 3.006
orbital d: g -1.19286, w 0.20168, Psi_imp -0.252893
Psi[G->PGP,W]-Psi_imp: order 1.045, extrapolated 5.3e-05
two branches y=-0.1, -38.495: g -1.0000, w -0.07035, Sxc -0.07438, 0.92532
A = [[2.2, -0.4, -0.2], [-0.4, 2.4, -0.3], [-0.2, -0.3, 2.0]]
v = [[0.3, 0.1, 0.06], [0.1, 0.25, 0.08], [0.06, 0.08, 0.35]]
exact: G11 -0.56829 G12 -0.11827 W11 0.37913 W12 0.14885 Omega -4.09677
GW: G11 -0.55474 G12 -0.11222 W11 0.38803 W12 0.15495 Omega -4.12430
GW+EDMFT: G11 -0.56632 G12 -0.11621 W11 0.38051 W12 0.15061 Omega -4.09917
site 1: a 1.92793, calU 0.31257, Sigma_imp -0.16213, calU n -0.35403
site 1: Sxc_imp 0.19190, -gw 0.21549, P_imp 0.57121, 2gg 0.64143
sites: -dOmega/dmu -3.4281328, N -3.4281328
orbital d: -dOmega/dmu -3.3728825, N -3.3728825
response asymmetry, sites, psi: 9.5e-11
response asymmetry, orbital d, psi: 2.8e-10
response asymmetry, sites, bare_hartree: 6.8e-04
response asymmetry, orbital d, block: 7.4e-03
order in v of error of G, sites, psi: 2.046
order in v of error of W, sites, psi: 3.047
order in v of error of G, sites, no_sub_sigma: 1.019
order in v of error of W, sites, no_sub_P: 2.028
order in v of error of G, orbital d, psi: 2.045
order in v of error of W, orbital d, psi: 3.032
order in v of error of G, orbital d, block: 1.013
orbital d: (GW)_dd -0.22741 versus g w -0.18364
v=diag(0.8,0,0): |G-Gexact| GW+EDMFT 2e-16, GW 0.0791
Part B. beta 100.0 1/Ha, w0 0.03142 Ha, nu1 0.06283 Ha, eps_p 0 Ha, N 2
U->0 (eps_d -0.02, t 0.03 Ha): dyn Sigma/dyn GW 0.5000, P/2gg 1.0000
eps_d -0.15 Ha, t 0.03 Ha, U 0.2 Ha: n_d 1.12370, mu -0.00414 Ha
Sigma_imp(iw0) 0.14556-0.03918j Ha, Hartree U n_d 0.22474 Ha, Sxc -0.07918-0.03918j Ha
local GW: Fock -0.11237 Ha, dynamic(iw0) 0.00199-0.01074j Ha, sum -0.11038-0.01074j Ha
inu1: chi 2.2890 1/Ha, w 0.10844 Ha, P_imp -4.2215 1/Ha, 2gg -5.0429 1/Ha
t 0.03 Ha: KS level -0.00825 Ha, V* 0.14175 Ha = 3.857 eV
t 0.1 Ha: eps_d -0.14183 Ha, KS level -0.02493 Ha, V* 0.11690 Ha = 3.181 eV
V*(t1)-V*(t2) 0.02485 Ha = 0.676 eV at equal n_d, U
V_FLL 0.12474 Ha = 3.394 eV, DFT+DMFT n_d 1.07227 (t 0.03 Ha)
V_AMF 0.11237 Ha = 3.058 eV, DFT+DMFT n_d 1.04254 (t 0.03 Ha)
no test failed
```
